# Why Born breaks flux for a delta potential and K does not: a numerical check

```python
"""
Result under test: for H = p^2/2 + g*delta(x) (hbar = m = 1), E = k^2/2,
beta = g/k, the first-order matrix V_ab = g/(2 pi k) (a, b = +,- directions)
  - breaks flux conservation in the Born form S = 1 - 2 pi i V:
    |t|^2 + |r|^2 = 1 + 2 beta^2;
  - gives the exact S in the K form S = (1 + i pi K)^-1 (1 - i pi K), K = V,
    because the principal-value propagator sin(k|x|)/k vanishes at x = 0.
For two deltas or a wide barrier the K form with K = V keeps flux but is
not exact in general; two deltas half a wavelength apart are an exception.
S[a, b]: amplitude to leave in direction a after entering in direction b.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp

HARTREE = physical_constants["Hartree energy in eV"][0]      # eV
BOHR = physical_constants["Bohr radius"][0] * 1e10           # angstrom
ONE = np.eye(2)


def wave_number(energy_ev):
    return np.sqrt(2 * energy_ev / HARTREE)


def strength(g_ev_angstrom):
    return g_ev_angstrom / (HARTREE * BOHR)


def matched_S(k, strengths, positions):
    """Exact S for deltas: psi continuous, psi' jumps by 2 g psi."""
    total = np.eye(2, dtype=complex)
    for g_j, x_j in zip(strengths, positions):
        e = np.exp(1j * k * x_j)
        waves = np.array([[e, 1 / e], [1j * k * e, -1j * k / e]])
        jump = np.array([[1, 0], [2 * g_j, 1]], dtype=complex)
        total = np.linalg.solve(waves, jump @ waves) @ total
    r_left = -total[1, 0] / total[1, 1]
    t_left = total[0, 0] + total[0, 1] * r_left
    return np.array([[t_left, total[0, 1] / total[1, 1]],
                     [r_left, 1 / total[1, 1]]])


def barrier_tr(k, area, width):
    """t and r of a square barrier by integrating the Schroedinger equation."""
    height = area / width
    x_end = width / 2
    start = np.array([np.exp(1j * k * x_end), 1j * k * np.exp(1j * k * x_end)])
    sol = solve_ivp(lambda x, y: np.array([y[1], (2 * height - k**2) * y[0]]),
                    (x_end, -x_end), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    psi, slope = sol.y[:, -1]
    incoming = 0.5 * (psi + slope / (1j * k)) * np.exp(1j * k * x_end)
    reflected = 0.5 * (psi - slope / (1j * k)) * np.exp(-1j * k * x_end)
    return 1 / incoming, reflected / incoming


def channel_waves(k, positions):
    x = np.asarray(positions, dtype=float)[:, None]
    return np.exp(1j * k * x * np.array([1, -1])) / np.sqrt(2 * np.pi * k)


def first_order_V(k, strengths, positions):
    phi = channel_waves(k, positions)
    return phi.conj().T @ np.diag(strengths) @ phi


def K_form(K):
    return np.linalg.solve(ONE + 1j * np.pi * K, ONE - 1j * np.pi * K)


def flux(S):
    return float(np.sum(np.abs(S[:, 0])**2))


def principal_G(k, x):
    """Principal-value integral over momentum of cos(qx)/(E - q^2/2)."""
    near = quad(lambda q: -np.cos(q * x) / (q + k), 0, 2 * k,
                weight="cauchy", wvar=k)[0]
    if x == 0:
        far = quad(lambda q: 1 / (k**2 - q**2), 2 * k, np.inf)[0]
    else:
        far = quad(lambda q: 1 / (k**2 - q**2), 2 * k, np.inf,
                   weight="cos", wvar=x)[0]
    return 2 / np.pi * (near + far)


energy_ev, g_ev_a = 1.0, 2.0
k, g = wave_number(energy_ev), strength(g_ev_a)
beta = g / k

# Exact amplitudes: delta formula against thin barriers, extrapolated to zero width
wide, thin = (np.array(barrier_tr(k, g, w)) for w in (0.01, 0.005))
t_num, r_num = 2 * thin - wide
t_exact, r_exact = 1 / (1 + 1j * beta), -1j * beta / (1 + 1j * beta)
assert abs(t_num - t_exact) < 1e-5 and abs(r_num - r_exact) < 1e-5
S_exact = matched_S(k, [g], [0.0])
assert abs(S_exact[0, 0] - t_num) < 1e-5 and abs(S_exact[1, 0] - r_num) < 1e-5

# Born and K forms from the same first-order matrix
V = first_order_V(k, [g], [0.0])
S_born = ONE - 2j * np.pi * V
S_K = K_form(V)
assert np.allclose(S_K, S_exact, atol=1e-12)
assert abs(S_K[0, 0] - t_num) < 1e-5
assert abs(flux(S_born) - (1 + 2 * beta**2)) < 1e-12
even = np.array([1, 1]) / np.sqrt(2)
even_flux_born = np.linalg.norm(S_born @ even)**2
assert abs(even_flux_born - (1 + 4 * beta**2)) < 1e-12

# Taylor coefficients in g of the exact amplitudes, by a contour sum
n_circle = 64
circle = 0.3 * k * np.exp(2j * np.pi * np.arange(n_circle) / n_circle)
samples = np.array([matched_S(k, [z], [0.0])[:, 0] for z in circle])
order1 = np.mean(samples / circle[:, None], axis=0) * g
order2 = np.mean(samples / circle[:, None]**2, axis=0) * g**2
assert np.allclose(order1, S_born[:, 0] - np.array([1, 0]), atol=1e-10)
assert abs(order2[0] + beta**2) < 1e-10
excess = np.sum(np.abs(order1)**2)
interference = 2 * order2[0].real
assert abs(excess + interference) < 1e-10

# Propagator: complex energy, then principal value at and away from the origin
for ratio in (0.3, 0.1, 0.03):
    z2 = k**2 * (1 + 1j * ratio)
    parts = []
    for pick in (np.real, np.imag):
        f = lambda q: pick(2 / np.pi / (z2 - q**2))
        parts.append(quad(f, 0, k, limit=300)[0] + quad(f, k, 2 * k, limit=300)[0]
                     + quad(f, 2 * k, np.inf, limit=300)[0])
    assert abs(parts[0] + 1j * parts[1] + 1j / np.sqrt(z2)) < 1e-6
G_origin = principal_G(k, 0.0)
assert abs(G_origin) < 1e-6
for x in (1.0, 4.0, 9.0):
    assert abs(principal_G(k, x) - np.sin(k * x) / k) < 1e-5

# Standing wave cos(kx) + c sin(k|x|): c from the integrated barrier solution
s_even = t_num + r_num
standing_c = 1j * (s_even - 1) / (s_even + 1)
assert abs(standing_c - beta) < 2e-5
phase = 0.5 * np.angle(s_even)
assert abs(np.tan(phase) + beta) < 2e-5


def born_orders(b, n_max):
    """Iterate psi(0) = 1 - i b psi(0); return the t, r columns order by order."""
    psi0, columns = 1.0 + 0j, []
    for _ in range(n_max):
        r = -1j * b * psi0
        columns.append(np.array([1 + r, r]))
        psi0 = 1 + r
    return columns


orders = born_orders(beta, 20)
order_flux = [float(np.sum(np.abs(c)**2)) for c in orders]
assert abs(order_flux[1] - (1 + 2 * beta**4)) < 1e-12
assert abs(order_flux[2] - (1 - 2 * beta**4 + 2 * beta**6)) < 1e-12
assert np.allclose(orders[1], np.array([1, 0]) + order1 + order2, atol=1e-10)
assert abs(orders[19][0] - t_num) < 2e-5
low_k = wave_number(0.1)
low_t = matched_S(low_k, [g], [0.0])[0, 0]
low_orders = born_orders(g / low_k, 20)
assert abs(low_orders[19][0] - low_t) > 10 * abs(low_orders[9][0] - low_t)
unit_beta_energy = g**2 / 2 * HARTREE
assert abs(g / wave_number(unit_beta_energy) - 1) < 1e-12

print(f"energy E = {energy_ev:.1f} eV, strength g = {g_ev_a:.1f} eV angstrom")
print(f"wave number k = {k / BOHR:.4f} 1/angstrom")
print(f"beta = g/k = {beta:.4f} (dimensionless)")
print(f"pi*V_ab, every element = {np.pi * V[0, 0].real:.4f}")
print(f"exact t = {S_exact[0, 0]:.4f}, r = {S_exact[1, 0]:.4f}")
print(f"thin-barrier t = {t_num:.4f}, r = {r_num:.4f}")
print(f"exact T = {abs(S_exact[0, 0])**2:.4f}, R = {abs(S_exact[1, 0])**2:.4f}")
print(f"Born t = {S_born[0, 0]:.4f}, r = {S_born[1, 0]:.4f}")
print(f"Born |t|^2 = {abs(S_born[0, 0])**2:.4f}, |r|^2 = {abs(S_born[1, 0])**2:.4f}")
print(f"Born flux sum = {flux(S_born):.4f}, even wave = {even_flux_born:.4f}")
print(f"K-form t = {S_K[0, 0]:.4f}, r = {S_K[1, 0]:.4f}, flux = {flux(S_K):.4f}")
print(f"largest |S_K - S_exact| = {np.max(abs(S_K - S_exact)):.1e}")
print(f"second-order flux: squares {excess:+.4f}, interference {interference:+.4f}")
print(f"g*G_P(0,0) by quadrature = {abs(g * G_origin):.1e} in size")
print(f"standing-wave sine coefficient = {standing_c.real:.4f}")
print(f"even phase shift = {phase:.4f} rad")
for n in range(4):
    print(f"Born order {n + 1}: flux sum = {order_flux[n]:.4f}")
print(f"energy where beta = 1: {unit_beta_energy:.4f} eV")
print(f"|t error| at 0.1 eV: order 10 {abs(low_orders[9][0] - low_t):.1f}, "
      f"order 20 {abs(low_orders[19][0] - low_t):.1f}")

for e_ev in (0.1, 1.0, 10.0):
    q = wave_number(e_ev)
    v_q = first_order_V(q, [g], [0.0])
    exact_q, k_q = matched_S(q, [g], [0.0]), K_form(v_q)
    assert np.allclose(exact_q, k_q, atol=1e-12)
    print(f"E = {e_ev:4.1f} eV: beta {g / q:.4f}, Born flux "
          f"{flux(ONE - 2j * np.pi * v_q):.4f}, K-form T {abs(k_q[0, 0])**2:.4f}, "
          f"exact T {abs(exact_q[0, 0])**2:.4f}")

# Two equal deltas: first-order K and full K against exact matching


def two_delta(g_each, distance):
    x = np.array([-distance / 2, distance / 2])
    strengths = [g_each, g_each]
    v = first_order_V(k, strengths, x)
    G_P = np.sin(k * abs(x[:, None] - x[None, :])) / k
    phi = channel_waves(k, x)
    site_K = np.linalg.inv(np.diag(1 / np.array(strengths)) - G_P)
    full_K = phi.conj().T @ site_K @ phi
    return (matched_S(k, strengths, x), K_form(v), K_form(full_K),
            ONE - 2j * np.pi * v)


half_wave = np.pi / k
for name, distance in (("3 angstrom", 3 / BOHR), ("half wavelength", half_wave)):
    exact2, first2, full2, born2 = two_delta(g, distance)
    assert np.allclose(full2, exact2, atol=1e-11)
    assert abs(flux(first2) - 1) < 1e-12
    gap = np.max(abs(first2 - exact2))
    if name == "half wavelength":
        assert gap < 1e-11
    else:
        assert gap > 0.1
    print(f"two deltas, {name}: d = {distance * BOHR:.4f} angstrom, "
          f"g*G_P(d) = {g * np.sin(k * distance) / k:.4f}")
    print(f"  T exact {abs(exact2[0, 0])**2:.4f}, first-order K "
          f"{abs(first2[0, 0])**2:.4f}, full K {abs(full2[0, 0])**2:.4f}")
    print(f"  flux: first-order K {flux(first2):.4f}, Born {flux(born2):.4f}")

# Amplitude error in g for two deltas: both first-order forms err at second order
errors = []
for g_small in (strength(0.02), strength(0.01)):
    exact2, first2, _, born2 = two_delta(g_small, 3 / BOHR)
    errors.append([np.max(abs(first2 - exact2)), np.max(abs(born2 - exact2))])
ratio_K, ratio_born = np.array(errors[0]) / np.array(errors[1])
assert abs(ratio_K - 4) < 0.1 and abs(ratio_born - 4) < 0.1
print(f"two deltas 3 angstrom apart, weak g halved from 0.02 eV angstrom:")
print(f"  largest amplitude error in S falls by {ratio_K:.2f} (first-order K), {ratio_born:.2f} (Born)")

# Square barriers of the same area: exactness is lost linearly in the width
gaps = {}
for width_a in (1.0, 0.2, 0.1):
    w = width_a / BOHR
    t_w, r_w = barrier_tr(k, g, w)
    assert abs(abs(t_w)**2 + abs(r_w)**2 - 1) < 1e-8
    back = quad(lambda x: g / w * np.cos(2 * k * x), -w / 2, w / 2)[0]
    v_w = np.array([[g, back], [back, g]]) / (2 * np.pi * k)
    S_w = K_form(v_w)
    assert abs(flux(S_w) - 1) < 1e-12
    gaps[width_a] = abs(S_w[0, 0])**2 - abs(t_w)**2
    print(f"barrier {width_a:.1f} angstrom wide, {g_ev_a / width_a:.1f} eV high: "
          f"T exact {abs(t_w)**2:.4f}, first-order K {abs(S_w[0, 0])**2:.4f}")
assert abs(gaps[1.0]) > 1e-2
assert abs(gaps[0.2] / gaps[0.1] - 2) < 0.2
print(f"T error ratio, width 0.2 to 0.1 angstrom = {gaps[0.2] / gaps[0.1]:.3f}")

print("done: every assertion held")
```

Printed output:

```
energy E = 1.0 eV, strength g = 2.0 eV angstrom
wave number k = 0.5123 1/angstrom
beta = g/k = 0.5123 (dimensionless)
pi*V_ab, every element = 0.2562
exact t = 0.7921-0.4058j, r = -0.2079-0.4058j
thin-barrier t = 0.7921-0.4058j, r = -0.2079-0.4058j
exact T = 0.7921, R = 0.2079
Born t = 1.0000-0.5123j, r = 0.0000-0.5123j
Born |t|^2 = 1.2625, |r|^2 = 0.2625
Born flux sum = 1.5249, even wave = 2.0499
K-form t = 0.7921-0.4058j, r = -0.2079-0.4058j, flux = 1.0000
largest |S_K - S_exact| = 2.4e-16
second-order flux: squares +0.5249, interference -0.5249
g*G_P(0,0) by quadrature = 7.9e-17 in size
standing-wave sine coefficient = 0.5123
even phase shift = -0.4735 rad
Born order 1: flux sum = 1.5249
Born order 2: flux sum = 1.1378
Born order 3: flux sum = 0.8984
Born order 4: flux sum = 0.9733
energy where beta = 1: 0.2625 eV
|t error| at 0.1 eV: order 10 106.0, order 20 13203.0
E =  0.1 eV: beta 1.6201, Born flux 6.2494, K-form T 0.2759, exact T 0.2759
E =  1.0 eV: beta 0.5123, Born flux 1.5249, K-form T 0.7921, exact T 0.7921
E = 10.0 eV: beta 0.1620, Born flux 1.0525, K-form T 0.9744, exact T 0.9744
two deltas, 3 angstrom: d = 3.0000 angstrom, g*G_P(d) = 0.5120
  T exact 0.7617, first-order K 0.9992, full K 0.7617
  flux: first-order K 1.0000, Born 2.0511
two deltas, half wavelength: d = 6.1321 angstrom, g*G_P(d) = 0.0000
  T exact 0.4878, first-order K 0.4878, full K 0.4878
  flux: first-order K 1.0000, Born 3.0997
two deltas 3 angstrom apart, weak g halved from 0.02 eV angstrom:
  largest amplitude error in S falls by 4.00 (first-order K), 4.00 (Born)
barrier 1.0 angstrom wide, 2.0 eV high: T exact 0.7775, first-order K 0.8080
barrier 0.2 angstrom wide, 10.0 eV high: T exact 0.7869, first-order K 0.7928
barrier 0.1 angstrom wide, 20.0 eV high: T exact 0.7894, first-order K 0.7923
T error ratio, width 0.2 to 0.1 angstrom = 2.018
done: every assertion held
```
